Limiting-reagent kink in boron nitride and oxide growth

Statement

A precursor A and a co-reactant B are carried by a gas to a solid surface. There one molecule of A and q molecules of B form one formula unit of film, together with volatile products. The balanced equations

BCl₃ + NH₃ → BN + 3 HCl,
HfCl₄ + 2 H₂O → HfO₂ + 4 HCl

have q = 1 and q = 2 respectively.

For i = A, B, let C_i be the number density in the free stream and D_i the diffusion coefficient in the carrier gas. The local mass-transfer coefficient h_i is the flux towards the surface divided by the difference between the free-stream and wall densities. The Schmidt number is Sc_i = ν/D_i, where ν is the kinematic viscosity. The film volume per formula unit is Ω, and the feed ratio is r = C_B/C_A. Under the premises listed below, four results hold.

(a) The film thickens at the rate

G = Ω min(h_A C_A, h_B C_B/q).   (1)

(b) At fixed C_A, the rate is proportional to r up to a kink and constant beyond it. The kink, where the limitation passes from B to A, lies at

r* = q h_A/h_B,   (2)

and this ratio is the same at every point of the surface.

(c) If the gas velocity is proportional to the distance from the wall across both concentration layers, which is the limit of large Schmidt numbers, r* takes the value

r₀ = q (D_A/D_B)^(2/3).   (3)

(d) At finite Schmidt numbers,

r* = q (D_A/D_B)^n with 1/2 < n < 2/3.   (4)

Premises

1. Flow. The carrier gas is in steady laminar flow along a flat plate, with uniform free-stream speed U. It is isothermal and has constant density and viscosity. The coordinate x runs along the plate from its leading edge, and y points from the wall into the gas. The boundary-layer equations are used: diffusion of momentum and matter along x is omitted, which presupposes Ux/ν ≫ 1 and Ux/D_i ≫ 1.

2. Dilution. Reactants and products are so dilute that they leave the flow unchanged, and the gas velocity vanishes at the wall. Each reactant obeys Fick's law with constant D_i. No reaction takes place in the gas.

3. Surface. The whole plate is reactive. The reaction is irreversible and is the sole sink of A and B, so their fluxes to the wall are in the ratio 1 : q. It is instantaneous, meaning that A and B cannot coexist at the wall. The wall densities w_A and w_B therefore satisfy

w_A ≥ 0,  w_B ≥ 0,  w_A w_B = 0.   (5)

4. Similarity. The velocity along the plate and the two densities are sought as functions of a single variable y/ℓ(x), so that w_A and w_B do not depend on x. Step 3 confirms that such a solution meets premise 3.

Proof

Step 1. The flow field

Let u and v be the velocity components along x and y, and let c be the local density of either reactant. The species index is dropped until it is needed. Premises 1 and 2 give

∂u/∂x + ∂v/∂y = 0,
u ∂u/∂x + v ∂u/∂y = ν ∂²u/∂y²,
u ∂c/∂x + v ∂c/∂y = D ∂²c/∂y².   (6)

Introduce a constant speed V, to be fixed below, the length ℓ = (νx/V)^(1/2) and the variable ξ = y/ℓ. Primes denote derivatives with respect to ξ. The stream function Vℓg(ξ) satisfies the first of equations (6) and yields

u = V g′,  v = (Vℓ/(2x)) (ξg′ − g).

For any function F(ξ), the chain rule gives ∂F/∂x = −ξF′/(2x) and ∂F/∂y = F′/ℓ. The terms in ξg′F′ cancel in the convective derivative, leaving

u ∂F/∂x + v ∂F/∂y = −(V/(2x)) g F′,  ∂²F/∂y² = (V/(νx)) F″.   (7)

With F = Vg′, the momentum equation becomes the Blasius equation

g‴ + ½ g g″ = 0,  g(0) = g′(0) = 0.

Choose the normalisation g″(0) = 1; the condition U = V g′(∞) then fixes V. The wall shear rate s, which is ∂u/∂y at y = 0, equals V/ℓ. Hence s varies as x^(−1/2), and ℓ = (νx/s)^(1/3).

Define Ψ(ξ) = ½ ∫₀^ξ g(t) dt. One integration of the Blasius equation gives g″ = exp(−Ψ), that is,

Ψ‴ = ½ exp(−Ψ),  Ψ(0) = Ψ′(0) = Ψ″(0) = 0.   (8)

Since Ψ‴ is positive, Ψ″, Ψ′ and Ψ are positive and increasing for ξ > 0, and Ψ grows at least as fast as ξ² at large ξ. The integral

I(Sc) = ∫₀^∞ exp(−Sc Ψ) dξ   (9)

therefore converges for every Sc > 0. Integrating g″ gives g′(∞) = I(1), so U = sℓ I(1).

Step 2. The flux of each reactant

With F = c in (7), the last of equations (6) becomes

c″ + ½ Sc g c′ = 0.

Thus c′ is proportional to exp(−Sc Ψ). The solution with c = w at the wall and c = C far from it is

c(ξ) = w + [(C − w)/I(Sc)] ∫₀^ξ exp(−Sc Ψ(t)) dt.

The flux j, counted positive towards the wall, is D ∂c/∂y at y = 0. Because Ψ(0) = 0,

j = h (C − w),  h = D/(ℓ I(Sc)).   (10)

The coefficient h does not depend on C or w. Both h_A and h_B vary as 1/ℓ, and so as x^(−1/2).

Step 3. The minimum law

Let J be the number of formula units deposited per unit area and time. Premise 3 requires j_A = J and j_B = qJ. Solving (10) for the wall densities gives

w_A = C_A − J/h_A,  w_B = C_B − qJ/h_B.   (11)

By (5) neither is negative, so

J ≤ h_A C_A and J ≤ h_B C_B/q.

Also by (5), at least one wall density vanishes, so at least one of these inequalities is an equality. A number that exceeds neither of two bounds and equals one of them is the smaller of the two:

J = min(h_A C_A, h_B C_B/q).

Conversely, this J satisfies all of (5). Since J, h_A and h_B share the factor x^(−1/2), the wall densities (11) are independent of x, as premise 4 requires. The self-similar solution thus exists and is unique. Each formula unit adds the volume Ω, so G = ΩJ, which proves (1).

Step 4. The kink

The two arguments of the minimum are equal when C_B/C_A = q h_A/h_B, which is (2). By (10),

r* = q (D_A/D_B) I(Sc_B)/I(Sc_A).

The length ℓ has cancelled, so r* depends on neither x nor U, and the whole plate changes regime at once. Equation (1) can now be written

G = Ω h_A C_A min(1, r/r*).

Inserting this rate in (11) gives the state of the wall on each side:

for r < r*:  w_B = 0 and w_A = C_A (1 − r/r*);
for r > r*:  w_A = 0 and w_B = C_B (1 − r*/r).   (12)

The rate is continuous at r*, while its slope ∂G/∂C_B at fixed C_A drops from Ωh_B/q to zero. This proves (b).

Step 5. The two-thirds power

For the linear profile u = sy one has g = ξ²/2 and Ψ = ξ³/12. The substitution τ = Sc ξ³/12 turns (9) into a gamma function:

I₀(Sc) = Γ(4/3) (12/Sc)^(1/3).

With ℓ = (νx/s)^(1/3) and Sc = ν/D, the viscosity cancels from (10), and the coefficient becomes

h⁰ = [s D²/(12x)]^(1/3) / Γ(4/3).   (13)

Both reactants experience the same s at the same x. Therefore h_A⁰/h_B⁰ = (D_A/D_B)^(2/3), and (2) gives (3).

To identify this case with large Schmidt numbers, compare ξΨ′ with Ψ for the full flow. The function P = ξΨ′ − 2Ψ vanishes at the wall together with its first derivative, and P″ = ξΨ‴ > 0. The function Q = 3Ψ − ξΨ′ vanishes there together with its first two derivatives, and (8) gives Q‴ = −ξ dΨ‴/dξ = ξΨ′Ψ‴ > 0. Both functions are consequently positive for ξ > 0:

2Ψ < ξΨ′ < 3Ψ.   (14)

By the right-hand inequality, Ψ/ξ³ decreases with ξ; by (8), it tends to 1/12 at the wall. Put ξ = ζ Sc^(−1/3) in (9):

Sc^(1/3) I(Sc) = ∫₀^∞ exp(−ζ³ Ψ(ξ)/ξ³) dζ.

As Sc grows at fixed ζ, ξ tends to zero and the integrand falls monotonically to exp(−ζ³/12). For Sc ≥ 1 it is bounded by its integrable form at Sc = 1. The dominated convergence theorem gives I/I₀ → 1, which completes (c).

Step 6. Finite Schmidt numbers

At fixed flow, differentiate the logarithm of (10), using Sc = ν/D:

∂(ln h)/∂(ln D) = 1 − m,  m = (1/I) ∫₀^∞ Sc Ψ exp(−Sc Ψ) dξ.

Integration of (9) by parts, in which the boundary terms vanish, gives

I = ∫₀^∞ Sc ξΨ′ exp(−Sc Ψ) dξ.

Inserting (14) yields 2m < 1 < 3m. Hence 1 − m lies strictly between 1/2 and 2/3 at every Schmidt number. Integration over ln D from D_B to D_A gives h_A/h_B = (D_A/D_B)^n, where n is the mean of 1 − m over that interval. With (2), this proves (4).

It follows that r* < q whenever D_A < D_B. In the interval r* < r < q the feed then holds less B than the reaction equation demands, and yet A limits the growth.

Step 7. Computable bounds

Three integrations of (8) give

Ψ(ξ) = ¼ ∫₀^ξ (ξ − t)² exp(−Ψ(t)) dt.

Since exp(−Ψ) < 1, this shows that Ψ < ξ³/12. Putting that bound back into the integral gives Ψ > Ψ₁, where

Ψ₁ = ¼ ∫₀^ξ (ξ − t)² exp(−t³/12) dt.

Expand the square, substitute τ = t³/12 and write z = ξ/12^(1/3):

Ψ₁ = z² γ(1/3, z³) − 2z γ(2/3, z³) + 1 − exp(−z³).

Here γ(a, b) = ∫₀^b τ^(a−1) exp(−τ) dτ is the lower incomplete gamma function. Let I₁ be the integral (9) with Ψ₁ in place of Ψ, and define λ(Sc) = I₀/I₁. Then I₀ < I < I₁, and (10) gives

λ h⁰ < h < h⁰.   (15)

For D_A < D_B, equation (4) places r* above r₀. Using h_A < h_A⁰ and h_B > λ(Sc_B) h_B⁰ in (2) bounds it from the other side:

r₀ < r* < r₀/λ(Sc_B).   (16)

Numerical illustration: hafnium dioxide

Take A = HfCl₄ and B = H₂O, so that q = 2, in a model reactor that obeys premises 1 to 4. The gas is ideal, at T = 700 K and a total pressure of 100 kPa. The precursor partial pressure is p_A = 10 Pa, a mole fraction of 1.0 × 10⁻⁴. At the point considered, x = 10 cm, the wall shear rate is s = 50 s⁻¹.

The assumed parameters of the model are ν = 0.6 cm²/s, D_A = 0.3 cm²/s, D_B = 1.0 cm²/s and Ω = 0.035 nm³. All results below belong to this model.

With k_B the Boltzmann constant, C_A = p_A/(k_B T) = 1.03 × 10²¹ m⁻³. The Schmidt numbers are Sc_A = 2.0 and Sc_B = 0.60, and ℓ = 4.93 mm. The free-stream speed exceeds sℓ I₀(1) = 0.504 m/s. Hence Ux/ν exceeds 840, and the smaller of the two ratios Ux/D_i exceeds 500, in keeping with premise 1.

Equation (13) gives h_A⁰ = 3.75 mm/s and h_B⁰ = 8.36 mm/s. The two-thirds law (3) puts the kink at r₀ = 0.896. Numerical integration gives λ(Sc_A) = 0.989 and λ(Sc_B) = 0.969, so by (16) the kink for the full velocity profile satisfies

0.896 < r* < 0.925.

It lies less than 3.2 % above r₀, at a water partial pressure between 8.96 Pa and 9.25 Pa. A stoichiometric feed would contain 20 Pa.

Inserting the bounds (15) in (1) brackets the growth rate:

r | limiting reactant | lower bound on G (nm/s) | upper bound on G (nm/s)
0.25 | H₂O | 0.0367 | 0.0379
0.5 | H₂O | 0.0734 | 0.0757
1 | HfCl₄ | 0.134 | 0.136
2 | HfCl₄ | 0.134 | 0.136

Doubling the water supply from r = 0.25 to r = 0.5 doubles the rate, whereas doubling it from r = 1 to the stoichiometric r = 2 leaves the rate unchanged. At the stoichiometric feed, (12) shows that the precursor is exhausted at the wall while the water density there remains between 53.7 % and 55.2 % of its free-stream value.